# Dose conservation in a finite-volume Newton scheme for nonlinear dopant diffusion: a program that tests the result

```python
"""Dose conservation of a finite-volume backward-Euler Newton scheme.

Result under test: for dC/dt = -dF/dx with zero flux at both ends, the scheme
  R_i = h_i (C_i - Cold_i)/dt + F_right - F_left = 0
keeps the dose Q = sum h_i C_i exactly. A full Newton step in C with an exact
Jacobian and an exact linear solve gives this dose even before convergence;
full steps in ln C in general reach it only at convergence.

Symbols: C donor concentration (nm^-3), n electron concentration, NI its
intrinsic value, u = n/NI, D0 and D1 diffusivities (nm^2/s) in D0 + D1 u,
h cell width (nm), dt time step (s), F = -d(Phi)/dx the dopant flux with
Phi = NI [2 D0 (u-1) + D1 (u^2-1)], which includes the built-in field for
nondegenerate carriers and local charge neutrality.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import ndtr

NI, D0, D1 = 0.01, 0.05, 0.05
LENGTH, CELLS, GROWTH = 200.0, 80, 1.02
IMPLANT, CENTRE, SPREAD, BACKGROUND = 5.0, 30.0, 10.0, 1e-4
TOTAL_TIME, DT, SURFACE_LOSS = 600.0, 30.0, 0.1

width = GROWTH ** np.arange(CELLS)
width *= LENGTH / width.sum()
face = np.concatenate(([0.0], np.cumsum(width)))
x = 0.5 * (face[1:] + face[:-1])
gap = np.diff(x)


def electron_ratio(c):
    return (c + np.sqrt(c * c + 4 * NI**2)) / (2 * NI)


def phi(c):
    u = electron_ratio(c)
    return NI * (2 * D0 * (u - 1) + D1 * (u * u - 1))


def diffusivity(c):
    """Effective diffusivity dPhi/dC."""
    u = electron_ratio(c)
    return 2 * (D0 + D1 * u) * u * u / (1 + u * u)


def net_outflow(p):
    """Right-face flux minus left-face flux, closed ends."""
    flux = -np.diff(p) / gap
    out = np.zeros_like(p)
    out[:-1] += flux
    out[1:] -= flux
    return out


LAPLACE = np.array([net_outflow(e) for e in np.eye(CELLS)]).T


def dose(c):
    return float(np.sum(width * c))


def residual(c, old, dt, loss=0.0):
    r = width * (c - old) / dt + net_outflow(phi(c))
    r[0] += loss * c[0]
    return r


def jacobian(c, dt, loss=0.0):
    j = np.diag(width / dt) + LAPLACE * diffusivity(c)[None, :]
    j[0, 0] += loss
    return j


def complex_jacobian(function, c):
    """Derivative matrix from the function alone (complex step)."""
    columns = []
    for k in range(len(c)):
        z = c.astype(complex)
        z[k] += 1e-30j
        columns.append(function(z).imag / 1e-30)
    return np.array(columns).T


def newton(function, derivative, start, dt, tol=1e-12):
    """Newton with step halving; stops when dt*max|R| < tol (nm^-2)."""
    c = start.copy()
    for count in range(300):
        r = function(c)
        if dt * np.max(np.abs(r)) < tol:
            return c, count
        step = np.linalg.solve(derivative(c), -r)
        damping = 1.0
        while (np.linalg.norm(function(c + damping * step))
               > (1 - 1e-4 * damping) * np.linalg.norm(r)):
            damping /= 2
            assert damping > 1e-9, "line search failed"
        c = c + damping * step
    raise AssertionError("Newton did not converge")


def implicit_step(old, dt, start=None, loss=0.0):
    return newton(lambda c: residual(c, old, dt, loss),
                  lambda c: jacobian(c, dt, loss),
                  old if start is None else start, dt)


def depth_at(c, level):
    """Deepest crossing of the level, linear between cell centres."""
    k = np.nonzero(c > level)[0][-1]
    return x[k] + (c[k] - level) / (c[k] - c[k + 1]) * gap[k]


# --- flux potential against quadrature of the drift-diffusion flux
def log_ratio(c):
    return brentq(lambda y: 2 * NI * np.sinh(y) - c, -2, 12, xtol=1e-15)


def drift_diffusion_coefficient(c, s=1e-5):
    slope = (log_ratio(c + s) - log_ratio(c - s)) / (2 * s)
    return (D0 + D1 * np.exp(log_ratio(c))) * (1 + c * slope)


C_TEST = 0.2
phi_quad = quad(drift_diffusion_coefficient, 0, C_TEST)[0]
assert abs(phi_quad / phi(C_TEST) - 1) < 1e-6  # difference-step error

# --- exact algebra: four cells, arbitrary Phi, then rational Newton steps
hs = [sp.Integer(1), sp.Integer(2), sp.Integer(1), sp.Integer(3)]
ds = [(hs[i] + hs[i + 1]) / 2 for i in range(3)]
old_s = [sp.Integer(5), sp.Integer(1), sp.Rational(1, 2), sp.Integer(0)]
dt_s = sp.Rational(1, 2)
cs = sp.symbols("c0:4")


def symbolic_residual(potential):
    f = [0] + [-(potential(cs[i + 1]) - potential(cs[i])) / ds[i]
               for i in range(3)] + [0]
    return sp.Matrix([hs[i] * (cs[i] - old_s[i]) / dt_s + f[i + 1] - f[i]
                      for i in range(4)])


general = symbolic_residual(sp.Function("P"))
dose_change = sum(hs[i] * (cs[i] - old_s[i]) for i in range(4))
assert sp.expand(dt_s * sum(general) - dose_change) == 0

rational = symbolic_residual(lambda c: c + 2 * c**2)
rational_jac = rational.jacobian(cs)
old_dose_s = sum(a * b for a, b in zip(hs, old_s))
point = sp.Matrix([1, 1, 1, 1])
rational_doses = [sum(hs[i] * point[i] for i in range(4))]
for _ in range(2):
    at = dict(zip(cs, point))
    point = point + rational_jac.subs(at).LUsolve(-rational.subs(at))
    rational_doses.append(sum(hs[i] * point[i] for i in range(4)))
left_over = max(abs(v) for v in rational.subs(dict(zip(cs, point))))
assert rational_doses[0] != old_dose_s
assert rational_doses[1] == old_dose_s and rational_doses[2] == old_dose_s
assert left_over > 0

# --- initial profile as exact cell averages
cdf = ndtr((face - CENTRE) / SPREAD)
initial = IMPLANT * np.diff(cdf) / width + BACKGROUND
q0 = dose(initial)

# --- dose identity and Jacobian on an arbitrary profile
rng = np.random.default_rng(1)
trial = initial * rng.uniform(0.5, 1.5, CELLS)
assert abs(dose(trial) - q0 - DT * residual(trial, initial, DT).sum()) < 1e-11
numeric_jac = complex_jacobian(lambda c: residual(c, initial, DT), trial)
assert np.max(np.abs(numeric_jac - jacobian(trial, DT))) < 1e-11
assert np.max(np.abs(numeric_jac.sum(axis=0) - width / DT)) < 1e-11

# --- first time step: same solution from two starts, Newton dose laws
first, first_count = implicit_step(initial, DT)
flat_start, _ = implicit_step(initial, DT, np.full(CELLS, q0 / LENGTH))
assert np.max(np.abs(first - flat_start)) < 1e-10
assert abs(dose(first) - q0) < 1e-12

guess = 1.1 * initial
r_guess = residual(guess, initial, DT)
full = np.linalg.solve(jacobian(guess, DT), -r_guess)
half_error = dose(guess + 0.5 * full) - q0
assert abs(half_error - 0.5 * (dose(guess) - q0)) < 1e-12
history = []
c = guess.copy()
for k in range(5):
    r = residual(c, initial, DT)
    history.append((k, dose(c) - q0, DT * np.max(np.abs(r)),
                    np.sum(width * np.abs(c - first)) / q0))
    c = c + np.linalg.solve(jacobian(c, DT), -r)
assert all(abs(row[1]) < 1e-11 for row in history[1:])
assert history[1][2] > 1e-6  # dose is right although R is not zero

# --- inexact linear solve: keep only the diagonal of the Jacobian
r = residual(initial, initial, DT)
exact_jac = complex_jacobian(lambda v: residual(v, initial, DT), initial)
crude = -r / np.diag(exact_jac)
crude_error = dose(initial + crude) - q0
assert abs(crude_error - DT * np.sum(r + exact_jac @ crude)) < 1e-11
assert abs(crude_error) > 1e-8

# --- Newton in ln C
c = first * (1 + 0.1 * np.sin(x / 10.0))
log_errors = [dose(c) - q0]
for _ in range(12):
    r = residual(c, initial, DT)
    delta = np.linalg.solve(jacobian(c, DT) * c[None, :], -r)
    predicted = np.sum(width * c * (np.expm1(delta) - delta))
    c = np.exp(np.log(c) + delta)
    log_errors.append(dose(c) - q0)
    assert abs(log_errors[-1] - predicted) < 1e-11
assert log_errors[1] > 1e-9 and abs(log_errors[-1]) < 1e-11
assert np.max(np.abs(c - first)) < 1e-10

# --- surface loss: dose falls by dt * loss * (new surface concentration)
leaky, _ = implicit_step(initial, DT, loss=SURFACE_LOSS)
lost = q0 - dose(leaky)
assert abs(lost - DT * SURFACE_LOSS * leaky[0]) < 1e-11 and lost > 1e-4


# --- expanded form D C'' + D_x C_x, solved just as tightly
def central_slope(v):
    g = np.zeros_like(v)
    g[1:-1] = (v[2:] - v[:-2]) / (x[2:] - x[:-2])
    return g


def expanded_residual(c):
    d = diffusivity(c)
    return (width * (c - initial) / DT + d * net_outflow(c)
            - width * central_slope(d) * central_slope(c))


expanded, _ = newton(expanded_residual,
                     lambda v: complex_jacobian(expanded_residual, v),
                     first, DT)
expanded_error = dose(expanded) - q0
assert abs(expanded_error) > 1e-5 * q0

# --- whole anneal, against an adaptive stiff integrator on the same grid
reference = solve_ivp(
    lambda t, v: -net_outflow(phi(v)) / width, (0, TOTAL_TIME), initial,
    method="Radau", rtol=1e-8, atol=1e-11,
    jac=lambda t, v: -LAPLACE * diffusivity(v)[None, :] / width[:, None])
assert reference.success
ref = reference.y[:, -1]
runs = {}
for steps in (1, 20, 40, 80):
    c, total = initial.copy(), 0
    for _ in range(steps):
        new, count = implicit_step(c, TOTAL_TIME / steps)
        assert new.min() > c.min() - 1e-10 and new.max() < c.max() + 1e-10
        c, total = new, total + count
    runs[steps] = (c, total, dose(c) - q0, np.sum(width * np.abs(c - ref)) / q0)
    assert abs(runs[steps][2]) < 1e-11  # accumulated rounding only
ratio = runs[40][3] / runs[80][3]
assert 1.6 < ratio < 2.4  # first order in time
assert runs[1][3] > 5 * runs[80][3]

print(f"NI = {NI} nm^-3, D0 = {D0}, D1 = {D1} nm^2/s")
print(f"implant {IMPLANT} nm^-2, centre {CENTRE} nm, spread {SPREAD} nm")
print(f"background {BACKGROUND} nm^-3, length {LENGTH} nm, cells {CELLS}")
print(f"cell width: first {width[0]:.3f} nm, last {width[-1]:.3f} nm")
print(f"initial dose = {q0:.6f} nm^-2 = {q0 * 1e14:.4e} cm^-2")
print(f"u at C = {C_TEST} nm^-3: {electron_ratio(C_TEST):.4f}")
print(f"Phi there: formula {phi(C_TEST):.7f}, quadrature {phi_quad:.7f} nm^-1 s^-1")
print(f"effective diffusivity: C=0 {diffusivity(0.0):.4f}, "
      f"C={C_TEST} {diffusivity(C_TEST):.4f} nm^2/s")
print("Rational 4-cell test (pure numbers): old dose", old_dose_s)
print("  dose of start and two Newton iterates:", *rational_doses)
print(f"  largest |R| after two iterates: {float(left_over):.4e}")
print(f"First step, dt = {DT} s: Newton iterations from old profile {first_count}")
print("Newton in C from 1.1 x old profile:")
print("  k, dose error nm^-2, dt*max|R| nm^-2, profile error/dose")
for row in history:
    print("  %d  %+.3e  %.3e  %.3e" % row)
print(f"dose error after one half-damped step = {half_error:+.6f} nm^-2")
print(f"dose error, diagonal-only linear solve = {crude_error:+.4e} nm^-2")
print("Newton in ln C, start = solution x (1 + 0.1 sin(x/10 nm)):")
for k in range(7):
    print(f"  k={k}  dose error {log_errors[k]:+.3e} nm^-2")
print(f"surface loss k = {SURFACE_LOSS} nm/s: new C_1 = {leaky[0]:.6e} nm^-3, "
      f"dose lost = {lost:.6e} nm^-2")
print(f"expanded form, one step: dose error = {expanded_error:+.4e} nm^-2 "
      f"({100 * expanded_error / q0:+.4f} %)")
print(f"Anneal of {TOTAL_TIME} s; depth is where C = NI")
print(f"  initial: peak {initial.max():.5f} nm^-3, depth {depth_at(initial, NI):.2f} nm")
for steps, (c, total, drift, error) in runs.items():
    print(f"  {steps} steps: Newton its {total}, dose drift {drift:+.1e} nm^-2")
    print(f"    peak {c.max():.5f} nm^-3, depth {depth_at(c, NI):.2f} nm, "
          f"profile error/dose {error:.3e}")
print(f"  stiff integrator: peak {ref.max():.5f} nm^-3, depth {depth_at(ref, NI):.2f} nm")
print(f"  error ratio 40 to 80 steps = {ratio:.3f}")
print("all assertions hold")
```

Output:

```
NI = 0.01 nm^-3, D0 = 0.05, D1 = 0.05 nm^2/s
implant 5.0 nm^-2, centre 30.0 nm, spread 10.0 nm
background 0.0001 nm^-3, length 200.0 nm, cells 80
cell width: first 1.032 nm, last 4.933 nm
initial dose = 5.013251 nm^-2 = 5.0133e+14 cm^-2
u at C = 0.2 nm^-3: 20.0499
Phi there: formula 0.2195486, quadrature 0.2195486 nm^-1 s^-1
effective diffusivity: C=0 0.1000, C=0.2 2.0998 nm^2/s
Rational 4-cell test (pure numbers): old dose 15/2
  dose of start and two Newton iterates: 7 15/2 15/2
  largest |R| after two iterates: 1.8368e-01
First step, dt = 30.0 s: Newton iterations from old profile 4
Newton in C from 1.1 x old profile:
  k, dose error nm^-2, dt*max|R| nm^-2, profile error/dose
  0  +5.013e-01  2.716e-01  2.573e-01
  1  +0.000e+00  2.955e-02  1.679e-02
  2  +8.882e-16  4.959e-04  1.054e-04
  3  +8.882e-16  7.670e-08  4.348e-09
  4  +0.000e+00  2.823e-15  9.634e-17
dose error after one half-damped step = +0.250663 nm^-2
dose error, diagonal-only linear solve = +4.6595e-02 nm^-2
Newton in ln C, start = solution x (1 + 0.1 sin(x/10 nm)):
  k=0  dose error +3.415e-02 nm^-2
  k=1  dose error +1.237e-02 nm^-2
  k=2  dose error +3.375e-05 nm^-2
  k=3  dose error +4.485e-10 nm^-2
  k=4  dose error +8.882e-16 nm^-2
  k=5  dose error +8.882e-16 nm^-2
  k=6  dose error +0.000e+00 nm^-2
surface loss k = 0.1 nm/s: new C_1 = 3.794682e-03 nm^-3, dose lost = 1.138405e-02 nm^-2
expanded form, one step: dose error = -3.6650e-03 nm^-2 (-0.0731 %)
Anneal of 600.0 s; depth is where C = NI
  initial: peak 0.19901 nm^-3, depth 54.58 nm
  1 steps: Newton its 6, dose drift +0.0e+00 nm^-2
    peak 0.09144 nm^-3, depth 80.79 nm, profile error/dose 1.505e-01
  20 steps: Newton its 65, dose drift +8.9e-16 nm^-2
    peak 0.08066 nm^-3, depth 82.18 nm, profile error/dose 7.223e-03
  40 steps: Newton its 123, dose drift +0.0e+00 nm^-2
    peak 0.08087 nm^-3, depth 82.28 nm, profile error/dose 3.585e-03
  80 steps: Newton its 221, dose drift +0.0e+00 nm^-2
    peak 0.08097 nm^-3, depth 82.34 nm, profile error/dose 1.786e-03
  stiff integrator: peak 0.08106 nm^-3, depth 82.40 nm
  error ratio 40 to 80 steps = 2.007
all assertions hold
```
